**Escape from a symmetric vacancy saddle**

The program relaxes a model oxygen vacancy, detects negative Hessian eigenvalues, pushes along an eigenvector and relaxes again until none is left below \(-0.02\) eV/Å\(^2\). \(Q\) is the common outward displacement of four cations, and \(x_i\) are their sideways displacements. It asserts the trap with two minimizers, the Hessian spectrum and its finite-difference error, and the limits on the push. It also asserts the ground-state energy, the lowest pass and the bias force that removes one well. A transfer matrix and a second set of coordinates test the integrals behind the hopping rate. The output shows an index-three trap and three escape routes, two of which meet another saddle before reaching a ground well 0.180 eV below the trap. Stiffer back bonds reduce this gain to 0.048 eV, so the example tests the algorithm and does not predict a material's energy.

## Program and output

```python
"""Escape of a vacancy relaxation from a symmetric saddle.

Result under test: a symmetric start relaxes to a saddle; a negative Hessian
eigenvalue reveals it, and a push along the eigenvector followed by renewed
descent, repeated until no negative eigenvalue is left, reaches a minimum.

Model energy (eV, angstrom), four cations on a ring around the vacancy:
E = K Q^2/2 - F Q + sum[(A - G Q) x_i^2/2 + B x_i^4/4]
    + (k/2) sum (x_i - x_{i+1})^2
Q: common outward displacement; x_i: sideways displacement of cation i.
A point is the array (Q, x_1, x_2, x_3, x_4).
Optional extras: a uniform sideways bias force, and a cubic stiffening of the
back bonds, K * stiffening * Q^3 / 2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

K, F, A, G, B, k = 40.0, 8.0, 0.8, 10.0, 13.0, 0.5
CATION_MASS_U = 115.0          # indium, rounded
TEMPERATURE = 300.0            # K
LOOSE, TIGHT = 0.01, 1e-7      # force tolerances, eV/angstrom
FD_STEP, THRESHOLD, PUSH = 0.01, 0.02, 0.1
DISORDER_BIAS, STIFFENING = 0.05, 1.5
SCALE = np.array([1 / K] + [1 / 8.0] * 4)   # symmetric step scaling


def energy(point, bias=0.0, stiffening=0.0):
    q, x = point[0], point[1:]
    return (0.5 * K * q * q - F * q + 0.5 * K * stiffening * q**3
            + np.sum(0.5 * (A - G * q) * x * x + 0.25 * B * x**4)
            + 0.5 * k * np.sum((x - np.roll(x, -1))**2) - bias * np.sum(x))


def gradient(point, bias=0.0, stiffening=0.0):
    q, x = point[0], point[1:]
    result = np.empty(5)
    result[0] = (K * q - F + 1.5 * K * stiffening * q * q
                 - 0.5 * G * np.sum(x * x))
    neighbours = np.roll(x, 1) + np.roll(x, -1)
    result[1:] = ((A - G * q) * x + B * x * x * x
                  + k * (2 * x - neighbours) - bias)
    return result


def relax(start, tolerance, extras=()):
    """Monotone scaled descent; returns the end point and number of steps."""
    point = np.array(start, float)
    value = energy(point, *extras)
    for step_count in range(50000):
        slope = gradient(point, *extras)
        if np.max(np.abs(slope)) < tolerance:
            return point, step_count
        direction, length = -SCALE * slope, 1.0
        while True:
            trial = point + length * direction
            trial_value = energy(trial, *extras)
            # the 1e-14 eV slack covers rounding of the energy
            if trial_value <= value + 1e-4 * length * slope @ direction + 1e-14:
                break
            length *= 0.5
        point, value = trial, trial_value
    raise RuntimeError("descent did not converge")


def hessian(point, step=FD_STEP, extras=()):
    """Central differences of the gradient."""
    columns = []
    for unit in np.eye(5):
        columns.append((gradient(point + step * unit, *extras)
                        - gradient(point - step * unit, *extras)) / (2 * step))
    matrix = np.array(columns)
    return 0.5 * (matrix + matrix.T)


def find_minimum(start, extras=(), first_mode=None):
    """Relax, check, push, relax again; returns all stops on the way."""
    point = relax(start, TIGHT, extras)[0]
    stops = []
    while True:
        values, modes = np.linalg.eigh(hessian(point, extras=extras))
        index = int(np.sum(values < -THRESHOLD))
        here = energy(point, *extras)
        stops.append((point, here, index, values[0]))
        if index == 0:
            return stops
        mode = modes[:, 0]
        if len(stops) == 1 and first_mode is not None:
            mode = np.array(first_mode) / np.linalg.norm(first_mode)
        ends = []
        for sign in (1, -1):
            push = PUSH
            while energy(point + sign * push * mode, *extras) >= here:
                push *= 0.5
            ends.append(relax(point + sign * push * mode, TIGHT, extras)[0])
        point = min(ends, key=lambda end: energy(end, *extras))
        assert energy(point, *extras) < here


# Derived quantities
alpha = G * F / K - A
b_eff = B - 2 * G**2 / K
x_well = np.sqrt(alpha / b_eff)
gain = alpha**2 / b_eff
barrier = 4 * k * (alpha - k) / b_eff
rng = np.random.default_rng(3)

# Gradient against differences of the energy, extras included
probe = rng.normal(0, 0.3, 5)
numeric = [(energy(probe + 1e-5 * e, 0.1, 0.7)
            - energy(probe - 1e-5 * e, 0.1, 0.7)) / 2e-5 for e in np.eye(5)]
assert np.allclose(numeric, gradient(probe, 0.1, 0.7), atol=1e-7)

# The trap, with two different minimizers
start = np.zeros(5)
saddle, trap_steps = relax(start, TIGHT)
bfgs = minimize(energy, start, jac=gradient, method="BFGS")
for end in (saddle, bfgs.x):
    assert abs(end[0] - F / K) < 1e-5 and np.max(np.abs(end[1:])) < 1e-12
saddle_energy = energy(saddle)
early = np.linalg.eigvalsh(hessian(start))
assert early[0] > THRESHOLD

# Hessian spectrum and the error of a finite displacement
angles = 2 * np.pi * np.arange(4) / 4
exact = np.sort(-alpha + k * (2 - 2 * np.cos(angles)))
for step in (1e-4, 0.01, 0.1):
    found = np.linalg.eigvalsh(hessian(saddle, step))
    assert np.allclose(found[:4], exact + B * step**2, atol=1e-6)
    assert abs(found[4] - K) < 1e-6
critical_step = np.sqrt(alpha / B)
assert np.linalg.eigvalsh(hessian(saddle, 0.98 * critical_step))[0] < 0
assert np.linalg.eigvalsh(hessian(saddle, 1.02 * critical_step))[0] > 0

# Lower and upper limits of the push
lowest_mode = np.linalg.eigh(hessian(saddle))[1][:, 0]
push_min = LOOSE / (alpha * np.max(np.abs(lowest_mode)))
push_max = np.sqrt(2 * alpha / (B * np.sum(lowest_mode**4)))
stuck, stuck_steps = relax(saddle + 0.9 * push_min * lowest_mode, LOOSE)
freed, freed_steps = relax(saddle + 1.1 * push_min * lowest_mode, LOOSE)
assert stuck_steps == 0 and np.min(np.abs(freed[1:])) > 0.9 * x_well
assert energy(saddle + 0.99 * push_max * lowest_mode) < saddle_energy
assert energy(saddle + 1.01 * push_max * lowest_mode) > saddle_energy

# Three escape routes
routes = {
    "lowest mode": find_minimum(start),
    "mode (1,0,-1,0)": find_minimum(start, first_mode=[0, 1, 0, -1, 0]),
    "mode (1,1,-1,-1)": find_minimum(start, first_mode=[0, 1, 1, -1, -1]),
}
for stops in routes.values():
    last = stops[-1]
    assert abs(last[1] - saddle_energy + gain) < 1e-8
    assert np.allclose(np.abs(last[0][1:]), x_well, atol=1e-5)
assert [s[2] for s in routes["lowest mode"]] == [3, 0]
assert [s[2] for s in routes["mode (1,0,-1,0)"]][:2] == [3, 2]
ground = routes["lowest mode"][-1][0]

# Independent global search
lowest_found, ground_hits, searches = np.inf, 0, 60
for _ in range(searches):
    guess = np.concatenate([[F / K], rng.uniform(-0.8, 0.8, 4)])
    result = minimize(energy, guess, jac=gradient, method="BFGS")
    lowest_found = min(lowest_found, result.fun)
    ground_hits += abs(result.fun - saddle_energy + gain) < 1e-6
assert abs(lowest_found - saddle_energy + gain) < 1e-8

# Lowest pass: formula against minimization on the plane sum(x) = 0
basis = 0.5 * np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                        [1, -1, -1, 1], [1, -1, 1, -1]])


def plane_energy(values):
    return energy(np.concatenate([[values[0]], values[1:] @ basis[1:]]))


plane_lowest = min(minimize(plane_energy, np.concatenate(
    [[F / K], rng.uniform(-0.6, 0.6, 3)])).fun for _ in range(20))
assert abs(plane_lowest - (saddle_energy - gain) - barrier) < 1e-6
pass_point, pass_energy, pass_index, pass_value = routes["mode (1,1,-1,-1)"][1]
assert pass_index == 1 and abs(pass_energy - plane_lowest) < 1e-6
pass_x2 = (alpha - 2 * k) / b_eff
assert np.allclose(pass_point[1:]**2, pass_x2, atol=1e-5)
pass_formula = -alpha + (3 * B - 2 * G**2 / K) * pass_x2
precise = np.linalg.eigvalsh(hessian(pass_point, 1e-4))[0]
assert abs(precise - pass_formula) < 1e-4
pass_mode = np.linalg.eigh(hessian(pass_point))[1][:, 0]
sides = [relax(pass_point + s * PUSH * pass_mode, TIGHT)[0] for s in (1, -1)]
assert all(np.allclose(np.abs(s[1:]), x_well, atol=1e-5) for s in sides)
assert np.sum(sides[0][1:]) * np.sum(sides[1][1:]) < 0

# Disorder: a uniform bias force on each cation
bias_limit = 2 * alpha / 3 * np.sqrt(alpha / (3 * b_eff))
upper = ground.copy()
upper[1:] = -x_well
lower = ground.copy()
lower[1:] = x_well
assert np.sum(relax(upper, 1e-6, (0.97 * bias_limit,))[0][1:]) < 0
assert np.sum(relax(upper, 1e-6, (1.03 * bias_limit,))[0][1:]) > 0
bias_ends = [relax(p, TIGHT, (DISORDER_BIAS,))[0] for p in (upper, lower)]
bias_split = (energy(bias_ends[0], DISORDER_BIAS)
              - energy(bias_ends[1], DISORDER_BIAS))
weak_bias = 0.5 * LOOSE
weak_end = relax(start, LOOSE, (weak_bias,))[0]
assert np.max(np.abs(weak_end[1:])) < 0.01
assert np.linalg.eigvalsh(hessian(weak_end))[0] < -THRESHOLD
free_end = relax(start, LOOSE, (DISORDER_BIAS,))[0]
assert np.min(free_end[1:]) > 0.9 * x_well

# Stiffening of the compressed back bonds
stiff_stops = find_minimum(start, (0.0, STIFFENING))
stiff_gain = stiff_stops[0][1] - stiff_stops[-1][1]

# Classical hopping rate through the plane sum(x) = 0, without recrossings
ev = const.e
kT = const.k * TEMPERATURE / ev
mass = CATION_MASS_U * const.atomic_mass


def effective_energy(x):
    """Energy above the symmetric saddle after elimination of Q."""
    total = sum(xi * xi for xi in x)
    ring = sum((x[i] - x[(i + 1) % 4])**2 for i in range(4))
    return (-0.5 * alpha * total + 0.25 * B * sum((xi * xi)**2 for xi in x)
            - G**2 * total**2 / (8 * K) + 0.5 * k * ring)


grid = np.linspace(-1.2, 1.2, 41)
spacing = grid[1] - grid[0]
modes4 = np.meshgrid(grid, grid, grid, grid, indexing="ij", sparse=True)
sites = [sum(basis[m, i] * modes4[m] for m in range(4)) for i in range(4)]
weights = np.exp(-effective_energy(sites) / kT)
density = weights.sum(axis=(1, 2, 3)) * spacing**3
partition = density.sum() * spacing
plane_density = density[20]
# Same partition function from the full energy by a transfer matrix
site = np.linspace(-1.2, 1.2, 61)
dx = site[1] - site[0]
q_grid = np.linspace(0.0, 0.7, 141)
transfer_sum = 0.0
for q in q_grid:
    well = 0.5 * (A - G * q) * site**2 + 0.25 * B * site**4
    link = (0.5 * (well[:, None] + well[None, :])
            + 0.5 * k * (site[:, None] - site[None, :])**2)
    matrix = np.exp(-link / kT) * dx
    outer = np.exp(-(0.5 * K * q * q - F * q - saddle_energy) / kT)
    transfer_sum += outer * np.trace(np.linalg.matrix_power(matrix, 4))
transfer_sum *= q_grid[1] - q_grid[0]
reference = partition * np.sqrt(2 * np.pi * kT / K)
assert abs(transfer_sum / reference - 1) < 1e-3
# Same plane density from site coordinates, x4 = -(x1 + x2 + x3)
line = np.linspace(-1.2, 1.2, 61)
x1, x2, x3 = np.meshgrid(line, line, line, indexing="ij", sparse=True)
plane_check = 2 * (line[1] - line[0])**3 * np.exp(
    -effective_energy([x1, x2, x3, -(x1 + x2 + x3)]) / kT).sum()
assert abs(plane_check / plane_density - 1) < 1e-3
speed = np.sqrt(kT * ev / (2 * np.pi * mass)) * 1e10     # angstrom/s
hop_rate = speed * plane_density / (0.5 * partition)


# Quantum corrections
def quantum(curvature, mass_kg=mass):
    """hbar*omega in eV for a curvature in eV/angstrom^2."""
    return const.hbar * np.sqrt(curvature * ev * 1e20 / mass_kg) / ev


def zero_point(point):
    root = np.sqrt(np.array([4.0, 1, 1, 1, 1]))
    values = np.linalg.eigvalsh(hessian(point, 1e-3) / np.outer(root, root))
    return 0.5 * np.sum(quantum(values[values > 0]))


zero_point_shift = zero_point(pass_point) - zero_point(ground)
crossover = quantum(-precise) * ev / (2 * np.pi * const.k)


def momentum(u):
    x = np.full(4, u / 2)
    q = (F + 0.5 * G * np.sum(x * x)) / K
    height = energy(np.concatenate([[q], x])) - saddle_energy + gain
    return np.sqrt(2 * mass * max(height, 0.0) * ev) / const.hbar * 1e-10


u_well = 2 * x_well
action = quad(momentum, -u_well, u_well)[0]
action_formula = (np.sqrt(2 * mass * b_eff * ev) / const.hbar * 1e-10
                  * u_well**3 / 3)
assert abs(action / action_formula - 1) < 1e-5

print(f"Inputs: K={K} eV/A^2, F={F} eV/A, A={A} eV/A^2")
print(f"Inputs: G={G} eV/A^3, B={B} eV/A^4, k={k} eV/A^2")
print(f"Cation mass {CATION_MASS_U} u, temperature {TEMPERATURE} K")
print(f"Force tolerances: loose {LOOSE}, tight {TIGHT} eV/A")
print(f"Hessian step {FD_STEP} A, threshold {THRESHOLD} eV/A^2, push {PUSH} A")
print(f"alpha = {alpha:.4f} eV/A^2, b = {b_eff:.4f} eV/A^4")
print(f"Trap: Q = {saddle[0]:.4f} A, E = {saddle_energy:.4f} eV,"
      f" descent steps {trap_steps}")
print("Eigenvalues before relaxation (eV/A^2):", np.round(early, 4))
print("Eigenvalues at trap (eV/A^2):",
      np.round(np.linalg.eigvalsh(hessian(saddle)), 4))
print("Sideways eigenvalues, formula (eV/A^2):", np.round(exact, 4))
print(f"Eigenvalue error B*h^2 = {B * FD_STEP**2:.4f} eV/A^2")
print(f"Hessian step that hides the lowest mode: {critical_step:.4f} A")
print(f"Push limits: {push_min:.4f} A to {push_max:.4f} A")
print(f"Steps after 0.9 and 1.1 times lower limit: {stuck_steps},"
      f" {freed_steps}")
for name, stops in routes.items():
    print("Route by", name)
    for point, value, index, low in stops:
        print(f"  index {index}, E-E_trap {value - saddle_energy:+.5f} eV,"
              f" lowest {low:+.4f} eV/A^2, Q {point[0]:.4f} A,"
              f" x {np.round(point[1:], 4) + 0.0} A")
print(f"Well displacement, formula: {x_well:.4f} A")
print(f"Energy gain, formula: {gain:.4f} eV = {gain * 1000:.1f} meV")
print(f"Random searches ending in ground wells: {ground_hits} of {searches}")
print(f"Lowest barrier: formula {barrier:.4f} eV,"
      f" plane search {plane_lowest - saddle_energy + gain:.4f} eV")
print(f"Unstable eigenvalue at pass, formula: {pass_formula:.4f} eV/A^2")
print(f"Bias that removes upper well: {bias_limit:.4f} eV/A per cation")
print(f"Weak bias {weak_bias:.4f} eV/A: stops at x = {weak_end[1]:.5f} A")
print(f"Disorder bias {DISORDER_BIAS} eV/A: ends at x = {free_end[1]:.4f} A,"
      f" well splitting {bias_split:.4f} eV")
print(f"Back-bond stiffening {STIFFENING} 1/A: trap Q ="
      f" {stiff_stops[0][0][0]:.4f} A, lowest {stiff_stops[0][3]:.4f} eV/A^2")
print(f"Energy gain with stiffening: {stiff_gain:.4f} eV")
print(f"kT = {kT:.5f} eV, barrier/kT = {barrier / kT:.2f}")
print(f"Classical hopping rate without recrossings: {hop_rate:.3e} 1/s,"
      f" dwell time {1e9 / hop_rate:.3f} ns")
print(f"Zero-point change of barrier: {1000 * zero_point_shift:.2f} meV")
print(f"Tunnelling exponent along uniform path: {action:.1f}")
print(f"Tunnelling crossover temperature: {crossover:.2f} K")
print("all tests passed")
```

Running it gives:

```
Inputs: K=40.0 eV/A^2, F=8.0 eV/A, A=0.8 eV/A^2
Inputs: G=10.0 eV/A^3, B=13.0 eV/A^4, k=0.5 eV/A^2
Cation mass 115.0 u, temperature 300.0 K
Force tolerances: loose 0.01, tight 1e-07 eV/A
Hessian step 0.01 A, threshold 0.02 eV/A^2, push 0.1 A
alpha = 1.2000 eV/A^2, b = 8.0000 eV/A^4
Trap: Q = 0.2000 A, E = -0.8000 eV, descent steps 1
Eigenvalues before relaxation (eV/A^2): [ 0.8013  1.8013  1.8013  2.8013 40.    ]
Eigenvalues at trap (eV/A^2): [-1.1987 -0.1987 -0.1987  0.8013 40.    ]
Sideways eigenvalues, formula (eV/A^2): [-1.2 -0.2 -0.2  0.8]
Eigenvalue error B*h^2 = 0.0013 eV/A^2
Hessian step that hides the lowest mode: 0.3038 A
Push limits: 0.0167 A to 0.8593 A
Steps after 0.9 and 1.1 times lower limit: 0, 43
Route by lowest mode
  index 3, E-E_trap +0.00000 eV, lowest -1.1987 eV/A^2, Q 0.2000 A, x [0. 0. 0. 0.] A
  index 0, E-E_trap -0.18000 eV, lowest +2.3094 eV/A^2, Q 0.2750 A, x [0.3873 0.3873 0.3873 0.3873] A
Route by mode (1,0,-1,0)
  index 3, E-E_trap +0.00000 eV, lowest -1.1987 eV/A^2, Q 0.2000 A, x [0. 0. 0. 0.] A
  index 2, E-E_trap -0.00190 eV, lowest -0.9416 eV/A^2, Q 0.2048 A, x [ 0.138  0.    -0.138  0.   ] A
  index 0, E-E_trap -0.18000 eV, lowest +2.3094 eV/A^2, Q 0.2750 A, x [0.3873 0.3873 0.3873 0.3873] A
Route by mode (1,1,-1,-1)
  index 3, E-E_trap +0.00000 eV, lowest -1.1987 eV/A^2, Q 0.2000 A, x [0. 0. 0. 0.] A
  index 1, E-E_trap -0.00500 eV, lowest -0.3487 eV/A^2, Q 0.2125 A, x [ 0.1581  0.1581 -0.1581 -0.1581] A
  index 0, E-E_trap -0.18000 eV, lowest +2.3094 eV/A^2, Q 0.2750 A, x [-0.3873 -0.3873 -0.3873 -0.3873] A
Well displacement, formula: 0.3873 A
Energy gain, formula: 0.1800 eV = 180.0 meV
Random searches ending in ground wells: 60 of 60
Lowest barrier: formula 0.1750 eV, plane search 0.1750 eV
Unstable eigenvalue at pass, formula: -0.3500 eV/A^2
Bias that removes upper well: 0.1789 eV/A per cation
Weak bias 0.0050 eV/A: stops at x = 0.00063 A
Disorder bias 0.05 eV/A: ends at x = 0.4053 A, well splitting 0.1547 eV
Back-bond stiffening 1.5 1/A: trap Q = 0.1496 A, lowest -0.6950 eV/A^2
Energy gain with stiffening: 0.0482 eV
kT = 0.02585 eV, barrier/kT = 6.77
Classical hopping rate without recrossings: 6.467e+10 1/s, dwell time 0.015 ns
Zero-point change of barrier: -17.50 meV
Tunnelling exponent along uniform path: 102.8
Tunnelling crossover temperature: 6.59 K
all tests passed
```
